**Zero of the energy-dependent Roth g factor in GaAs**

The program examines $g(E)=2-(2E_P/3)\,\Delta/[(E_g+E)(E_g+E+\Delta)]$, where $E$ is the energy above the conduction edge, $E_g$ the gap, $\Delta$ the spin-orbit splitting and $E_P$ the Kane energy. It diagonalizes the eight-band Kane matrix in a field of 0.05 T and asserts that the spin splitting equals $w\,g(E)$, with $w$ the conduction weight, to within $10^{-6}$ in g. It asserts that the closed-form zero and the zero of the matrix splitting agree to within $10^{-6}$ eV; both print as 0.1278 eV. Further assertions cover the valence resolvent, the dispersion, the case $\Delta=0$, the growth of $g$ with energy and the formula for free spin on the valence components. A finite-difference solution supports the energy and barrier fraction of the finite well. The output also shows how far neglected effects move the zero: to about 0.09 eV with valence spin, 0.11 eV with remote bands added as well (both without a free-electron kinetic term on the valence components), and 0.10 eV for the Roth formula with a finite barrier.

## Numerical verification

```python
# RESULT UNDER TEST
# The energy-dependent Roth formula for the conduction electron of GaAs,
#   g(E) = 2 - (2 EP/3) D / ((Eg+E)(Eg+E+D)),
# vanishes at E0 = -Eg - D/2 + sqrt(D^2/4 + EP D/3), near 0.13 eV.
# E: energy above the conduction edge; Eg: gap; D: spin-orbit splitting;
# EP: Kane energy. All energies in eV, lengths in nm, fields in tesla.
# The independent road is the eight-band Kane matrix in a magnetic field,
# written in Landau oscillator states and diagonalized numerically.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

EG, D, EP = 1.519, 0.341, 28.8
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
MUB = sc.physical_constants["Bohr magneton in eV/T"][0]
P2 = EP * HB2M                                      # squared Kane matrix element


def coeff_a(x, d=D):
    """Scalar part of the valence resolvent; x = energy above valence edge."""
    return (2 / x + 1 / (x + d)) / 3


def coeff_c(x, d=D):
    """Spin-orbit part of the valence resolvent."""
    return (1 / x - 1 / (x + d)) / 3


def roth_g(energy, gap=EG):
    x = gap + energy
    return 2 - (2 * EP / 3) * D / (x * (x + D))


def inverse_mass(energy, gap=EG):
    return 1 + EP * coeff_a(gap + energy)


def weight_formula(energy, k2, d=D):
    x = EG + energy
    return 1 / (1 + P2 * k2 * (coeff_a(x, d)**2 + 2 * coeff_c(x, d)**2))


# ---- angular momentum matrices for the p orbitals X, Y, Z and for spin
eps = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[i, j, k], eps[i, k, j] = 1, -1
L_P = [-1j * eps[k] for k in range(3)]
SIG = [np.array([[0, 1], [1, 0]], complex),
       np.array([[0, -1j], [1j, 0]]),
       np.array([[1, 0], [0, -1]], complex)]
LS = sum(np.kron(L_P[k], SIG[k]) for k in range(3))


def ladder(n):
    return np.diag(np.sqrt(np.arange(1, n)), 1).astype(complex)


def length2(field):
    return sc.hbar / (sc.e * field) * 1e18          # squared magnetic length


def band_state(kz, d=D, valence_spin=0.0, orbital=0.0, remote_g=0.0,
               kin=1.0, field=0.05, n=8):
    """Lowest conduction Landau pair of the eight-band matrix.
    Returns mean energy, g from the splitting, conduction weight."""
    l2 = length2(field)
    a = ladder(n)
    ad = a.conj().T
    one = np.eye(n)
    kvec = [(a + ad) / np.sqrt(2 * l2),
            (ad - a) / (1j * np.sqrt(2 * l2)), kz * one]
    s_proj = np.diag([1.0, 0, 0, 0])
    p_proj = np.eye(4) - s_proj
    zee = MUB * field
    kin_s = np.diag(kin * HB2M * (kz**2 + (2 * np.arange(n) + 1) / l2))
    h = np.kron(np.kron(s_proj, np.eye(2)), kin_s)
    h = h + 0.5 * (2 + remote_g) * zee * np.kron(np.kron(s_proj, SIG[2]), one)
    hv = np.zeros((8, 8), complex)
    hv[2:, 2:] = (-EG - d / 3) * np.eye(6) + d / 3 * LS
    hv[2:, 2:] += orbital * zee * np.kron(L_P[2], np.eye(2))
    hv += valence_spin * zee * np.kron(p_proj, SIG[2])
    h = h + np.kron(hv, one)
    for i in range(3):
        hop = np.zeros((4, 4))
        hop[0, i + 1] = 1
        t = np.kron(np.kron(hop, np.eye(2)), 1j * np.sqrt(P2) * kvec[i])
        h = h + t + t.conj().T
    val, vec = np.linalg.eigh(h)
    first = np.searchsorted(val, -EG / 2)
    e2, v2 = val[first:first + 2], vec[:, first:first + 2]
    spin_s = np.kron(np.kron(s_proj, SIG[2]), one)
    _, u = np.linalg.eigh(v2.conj().T @ spin_s @ v2)   # columns: down, up
    e_mean = e2.mean()
    e_spin = np.real(np.diag(u.conj().T @ np.diag(e2 - e_mean) @ u))
    weight = np.sum(np.abs(v2[:2 * n])**2) / 2
    return e_mean, (e_spin[1] - e_spin[0]) / zee, weight


def zero_of_full_model(**options):
    kz = brentq(lambda q: band_state(q, **options)[1], 0.02, 0.8, xtol=1e-11)
    return band_state(kz, **options)[0], kz


# ---- valence resolvent against direct matrix inversion
for energy in (0.0, 0.1, 0.3):
    hv6 = (-EG - D / 3) * np.eye(6) + D / 3 * LS
    direct = np.linalg.inv(energy * np.eye(6) - hv6)
    x = EG + energy
    assert np.allclose(direct, coeff_a(x) * np.eye(6) + coeff_c(x) * LS,
                       atol=1e-12)

# ---- splitting, weight and dispersion against the eight-band matrix
B_TEST = 0.05
worst_g = worst_spin = 0.0
for kz in (0.0, 0.2, 0.4, 0.6):
    k2 = kz**2 + 1 / length2(B_TEST)
    e, g_full, w_full = band_state(kz)
    w = weight_formula(e, k2)
    assert abs(w - w_full) < 1e-6
    assert abs(e - HB2M * k2 * inverse_mass(e)) < 1e-8
    worst_g = max(worst_g, abs(g_full - w * roth_g(e)))
    # free spin also on the valence components (small in-plane k)
    e, g_full, _ = band_state(kz, valence_spin=1)
    x = EG + e
    extra = 2 * P2 * kz**2 * (coeff_a(x)**2 - 2 * coeff_c(x)**2)
    g_formula = weight_formula(e, k2) * (roth_g(e) + extra)
    worst_spin = max(worst_spin, abs(g_full - g_formula))
assert worst_g < 1e-6
assert worst_spin < 3e-4      # remainder: in-plane zero-point motion at B_TEST

# ---- without spin-orbit splitting only the free-spin term is left
e, g_no_so, _ = band_state(0.4, d=0.0)
k2 = 0.4**2 + 1 / length2(B_TEST)
assert abs(g_no_so - 2 * weight_formula(e, k2, 0.0)) < 1e-6

# ---- the zero: closed form against the zero of the eight-band splitting
E0 = -EG - D / 2 + np.sqrt(D**2 / 4 + EP * D / 3)
e_zero_full, _ = zero_of_full_model()
assert abs(E0 - e_zero_full) < 1e-6
assert 0.12 < E0 < 0.14
assert np.all(np.diff(roth_g(np.linspace(0, 1, 200))) > 0)
k_zero = np.sqrt(E0 / (HB2M * inverse_mass(E0)))
step = 1e-4
slope = (roth_g(E0 + step) - roth_g(E0 - step)) / (2 * step)

# ---- neglected effects inside the eight-band matrix
G_ROUGH, M_ROUGH, ORBITAL = -0.44, 0.067, 5.0
remote_g = G_ROUGH - roth_g(0.0)
remote_kin = 1 / M_ROUGH - EP * coeff_a(EG)
e_spin, k_spin = zero_of_full_model(valence_spin=1)
e_orb, _ = zero_of_full_model(valence_spin=1, orbital=ORBITAL)
e_rem, _ = zero_of_full_model(remote_g=remote_g, kin=remote_kin)
e_all, k_all = zero_of_full_model(valence_spin=1, remote_g=remote_g,
                                  kin=remote_kin)

# ---- finite barrier: Roth formula in each layer, energy-dependent masses
VC, VV = 0.25, 0.15           # conduction and valence offsets


def finite_well(energy):
    """Width for which the even ground state has this energy, and the
    fraction of the conduction envelope in the barriers."""
    cw, cb = inverse_mass(energy), inverse_mass(energy, EG + VV)
    k = np.sqrt(energy / (HB2M * cw))
    q = np.sqrt((VC - energy) / (HB2M * cb))
    width = 2 / k * np.arctan(q * cb / (k * cw))
    inside = width / 4 + np.sin(k * width) / (4 * k)
    outside = np.cos(k * width / 2)**2 / (2 * q)
    return width, outside / (inside + outside)


def layered_g(energy):
    _, out = finite_well(energy)
    return (1 - out) * roth_g(energy) + out * roth_g(energy, EG + VV)


e_bar = brentq(layered_g, 0.02, 0.2)
width_bar, out_bar = finite_well(e_bar)
cells = 400
h = width_bar / 2 / cells
n_pts = 8 * cells
cw, cb = inverse_mass(e_bar), inverse_mass(e_bar, EG + VV)
face = np.where(np.arange(n_pts + 1) < cells, cw, cb)
face[cells] = 2 / (1 / cw + 1 / cb)
face[0] = 0.0                 # even state: no slope at the centre
pot = np.where(np.arange(n_pts) < cells, 0.0, VC)
diag = HB2M / h**2 * (face[:-1] + face[1:]) + pot
val, vec = eigh_tridiagonal(diag, -HB2M / h**2 * face[1:-1],
                            select="i", select_range=(0, 0))
assert abs(val[0] - e_bar) < 1e-5
assert abs(np.sum(vec[cells:, 0]**2) - out_bar) < 1e-4

# ---- temperature, filling, and Dresselhaus coupling
GAP_WARM = 1.42
e_warm = brentq(lambda e: roth_g(e, GAP_WARM), 0.0, 1.0)
assert abs((e_warm - E0) - (EG - GAP_WARM)) < 1e-9
kt = sc.k * 300 / sc.e
DENSITY = 3e11                # per cm^2
fermi = 2 * np.pi * DENSITY * 1e-14 * HB2M * inverse_mass(E0)
GAMMA, B_D = 0.02, 5.0        # eV nm^3, tesla
beta = GAMMA * k_zero**2
l2 = length2(B_D)
a = ladder(12)
ad = a.conj().T
kx, ky = (a + ad) / np.sqrt(2 * l2), (ad - a) / (1j * np.sqrt(2 * l2))
cyclotron = 2 * HB2M * inverse_mass(E0) / l2
h_d = np.kron(np.eye(2), np.diag(cyclotron * (np.arange(12) + 0.5)))
h_d = h_d + beta * (np.kron(SIG[0], kx) - np.kron(SIG[1], ky))
levels = np.linalg.eigvalsh(h_d)
split_d = levels[1] - levels[0]

print(f"gap Eg = {EG:.3f} eV")
print(f"spin-orbit splitting D = {D:.3f} eV")
print(f"Kane energy EP = {EP:.1f} eV")
print(f"hbar^2/(2 m0) = {HB2M:.5f} eV nm^2")
print(f"product 2 EP D/3 = {2 * EP * D / 3:.4f} eV^2")
print(f"product EP D/3 = {EP * D / 3:.4f} eV^2")
for energy in (0.0, 0.05, 0.10, 0.15, 0.20):
    print(f"Roth g at E = {energy:.2f} eV: {roth_g(energy):+.4f}")
print(f"Eg + E0 = {EG + E0:.4f} eV")
print(f"zero of Roth formula E0 = {E0:.4f} eV = {1e3 * E0:.1f} meV")
print(f"zero of eight-band splitting = {e_zero_full:.4f} eV")
print(f"slope dg/dE at E0 = {slope:.3f} per eV")
print(f"mass at band edge = {1 / inverse_mass(0.0):.4f} m0")
print(f"mass m(E0) = {1 / inverse_mass(E0):.4f} m0")
print(f"wave number at E0 = {k_zero:.4f} 1/nm")
print(f"hard-wall width at E0 = {np.pi / k_zero:.2f} nm")
print(f"conduction weight at E0 = {weight_formula(E0, k_zero**2):.4f}")
print(f"field in eight-band test = {B_TEST:.2f} T")
print(f"largest error of w*g(E) = {worst_g:.1e}")
print(f"largest error of valence-spin formula = {worst_spin:.1e}")
print(f"zero with valence spin = {e_spin:.4f} eV")
print(f"hard-wall width with valence spin = {np.pi / k_spin:.2f} nm")
print(f"assumed valence orbital moment = {ORBITAL:.1f} Bohr magnetons")
print(f"zero with valence spin and orbital moment = {e_orb:.4f} eV")
print(f"rough bulk g = {G_ROUGH:.2f}, rough mass = {M_ROUGH:.3f} m0")
print(f"remote-band shift of g = {remote_g:+.4f}")
print(f"zero with remote bands only = {e_rem:.4f} eV")
print(f"zero with remote bands and valence spin = {e_all:.4f} eV")
print(f"hard-wall width for that zero = {np.pi / k_all:.2f} nm")
print(f"barrier offsets: conduction {VC:.2f} eV, valence {VV:.2f} eV")
print(f"zero with finite barrier (Roth) = {e_bar:.4f} eV")
print(f"finite-barrier well width = {width_bar:.2f} nm")
print(f"envelope fraction in barriers = {out_bar:.4f}")
print(f"rough gap at 300 K = {GAP_WARM:.2f} eV")
print(f"zero with that gap = {e_warm:.4f} eV")
print(f"kT at 300 K = {1e3 * kt:.2f} meV")
print(f"change of Roth g over kT = {slope * kt:.4f}")
print(f"sheet density = {DENSITY:.1e} cm^-2")
print(f"rough Fermi energy, factor w left out = {1e3 * fermi:.2f} meV")
print(f"change of Roth g over that energy = {slope * fermi:.4f}")
print(f"Dresselhaus coefficient = {GAMMA:.3f} eV nm^3")
print(f"hard-wall Dresselhaus splitting at {B_D:.0f} T = {1e3 * split_d:.4f} meV")
print(f"same as |g| at {B_D:.0f} T = {split_d / (MUB * B_D):.4f}")
print("done: every assertion held")
```

It prints:

```
gap Eg = 1.519 eV
spin-orbit splitting D = 0.341 eV
Kane energy EP = 28.8 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
product 2 EP D/3 = 6.5472 eV^2
product EP D/3 = 3.2736 eV^2
Roth g at E = 0.00 eV: -0.3173
Roth g at E = 0.05 eV: -0.1847
Roth g at E = 0.10 eV: -0.0633
Roth g at E = 0.15 eV: +0.0483
Roth g at E = 0.20 eV: +0.1511
Eg + E0 = 1.6468 eV
zero of Roth formula E0 = 0.1278 eV = 127.8 meV
zero of eight-band splitting = 0.1278 eV
slope dg/dE at E0 = 2.221 per eV
mass at band edge = 0.0532 m0
mass m(E0) = 0.0572 m0
wave number at E0 = 0.4380 1/nm
hard-wall width at E0 = 7.17 nm
conduction weight at E0 = 0.9350
field in eight-band test = 0.05 T
largest error of w*g(E) = 2.1e-10
largest error of valence-spin formula = 6.4e-05
zero with valence spin = 0.0865 eV
hard-wall width with valence spin = 8.82 nm
assumed valence orbital moment = 5.0 Bohr magnetons
zero with valence spin and orbital moment = 0.0854 eV
rough bulk g = -0.44, rough mass = 0.067 m0
remote-band shift of g = -0.1227
zero with remote bands only = 0.1858 eV
zero with remote bands and valence spin = 0.1128 eV
hard-wall width for that zero = 6.77 nm
barrier offsets: conduction 0.25 eV, valence 0.15 eV
zero with finite barrier (Roth) = 0.1009 eV
finite-barrier well width = 4.47 nm
envelope fraction in barriers = 0.1978
rough gap at 300 K = 1.42 eV
zero with that gap = 0.2268 eV
kT at 300 K = 25.85 meV
change of Roth g over kT = 0.0574
sheet density = 3.0e+11 cm^-2
rough Fermi energy, factor w left out = 12.56 meV
change of Roth g over that energy = 0.0279
Dresselhaus coefficient = 0.020 eV nm^3
hard-wall Dresselhaus splitting at 5 T = 0.0220 meV
same as |g| at 5 T = 0.0762
done: every assertion held
```
